# Fall of the GaAsN conduction edge by band anticrossing: a program that tests the result

```python
"""Band anticrossing in GaAsN: result under test
    E_minus = (E_M + E_N)/2 - sqrt(((E_N - E_M)/2)**2 + C**2 x)
E_M: host conduction edge, E_N: dressed isolated nitrogen level (eV, from
the fixed valence top), C: coupling constant (eV), x: nitrogen fraction of
anion sites. For the given numbers the edge must fall by 0.18 eV.
The formula is compared with explicit many-impurity Hamiltonians."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import bmat, coo_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh

E_M, E_N, C, x = 1.42, 1.65, 2.7, 0.01


def edges(host, level, coupling, fraction):
    mean = (host + level) / 2
    root = np.sqrt(((level - host) / 2)**2 + coupling**2 * fraction)
    return mean - root, mean + root


def explicit_levels(host, level, coupling, n_nitrogen, n_sites):
    """One zone-centre host state and n_nitrogen separate levels."""
    h = np.diag([host] + [level] * n_nitrogen).astype(float)
    h[0, 1:] = h[1:, 0] = coupling / np.sqrt(n_sites)
    return np.linalg.eigh(h)


lower, upper = edges(E_M, E_N, C, x)
fall = E_M - lower
w_N = fall / (upper - lower)
slope_x = -C**2 / (upper - lower)
perturbative = C**2 * x / (E_N - E_M)

# Many-level Hamiltonian: edges, uncoupled states, composition
n_sites, n_nitrogen = 4000, 40
values, vectors = explicit_levels(E_M, E_N, C, n_nitrogen, n_sites)
uncoupled = int(np.sum(np.abs(values - E_N) < 1e-9))
assert abs(values[0] - lower) < 1e-10
assert abs(values[-1] - upper) < 1e-10
assert uncoupled == n_nitrogen - 1
assert abs(np.sum(vectors[1:, 0]**2) - w_N) < 1e-10
assert abs(fall - 0.18) < 0.005

# Sensitivities from finite differences of explicit eigenvalues
step = 1e-4
d_level = (explicit_levels(E_M, E_N + step, C, 40, 4000)[0][0]
           - explicit_levels(E_M, E_N - step, C, 40, 4000)[0][0]) / (2*step)
d_x = (explicit_levels(E_M, E_N, C, 401, 40000)[0][0]
       - explicit_levels(E_M, E_N, C, 399, 40000)[0][0]) / (2 / 40000)
assert abs(d_level - w_N) < 1e-6
assert abs(d_x / slope_x - 1) < 1e-4

# Perturbation theory holds at very small x and fails at the example's x
tiny = explicit_levels(E_M, E_N, C, 1, 10**6)[0][0]
assert abs((E_M - tiny) / (C**2 * 1e-6 / (E_N - E_M)) - 1) < 1e-3
assert perturbative > 1.5 * fall

# Model host band on a cubic lattice, nitrogen orbitals on random sites.
# The band has the GaAs zone-centre mass but is 12*hopping, about 54 eV, wide.
# A real conduction band is a few eV wide; a narrower band with the same mass
# and dressed level gives a smaller fall.
mass = 0.067            # rough GaAs electron mass, in electron masses
a_GaAs, a_GaN = 0.565, 0.450   # rough cubic lattice constants, nm
site_volume = a_GaAs**3 / 4
kinetic = const.hbar**2 / (2*mass*const.m_e) / const.e * 1e18  # eV nm^2
hopping = kinetic / site_volume**(2/3)
L = 20
N = L**3
M = round(x * N)
ring = diags([np.ones(L-1), np.ones(L-1)], [-1, 1]).tolil()
ring[0, L-1] = ring[L-1, 0] = 1
ring, one = ring.tocsr(), identity(L)
neighbours = (kron(kron(ring, one), one) + kron(kron(one, ring), one)
              + kron(kron(one, one), ring))
host_band = (E_M + 6*hopping) * identity(N) - hopping * neighbours
c = np.cos(2*np.pi*np.arange(L)/L)
band = 2*hopping*(3 - c[:, None, None] - c[None, :, None] - c[None, None, :])
bare_level = E_N + C**2 * np.sum(1 / band.ravel()[1:]) / N
rng = np.random.default_rng(7)
lattice_edges, zone_centre_weights = [], []
start = np.concatenate([np.ones(N), -np.ones(M)])
for _ in range(10):
    sites = rng.choice(N, M, replace=False)
    link = coo_matrix((np.full(M, C), (sites, np.arange(M))), shape=(N, M))
    h = bmat([[host_band, link], [link.T, bare_level*identity(M)]],
             format="csr")
    val, vec = eigsh(h, k=1, which="SA", ncv=60, v0=start, tol=1e-8)
    lattice_edges.append(val[0])
    zone_centre_weights.append(np.sum(vec[:N, 0])**2 / N)
lattice_mean = np.mean(lattice_edges)
lattice_spread = np.std(lattice_edges, ddof=1)
lattice_weight = np.mean(zone_centre_weights)
# Tolerances allow for disorder and energy-dependent dressing, which the
# two-level model omits; the perturbative edge would miss by far more.
# The zone-centre weight belongs to this cell of 20 sites per side: it falls
# slowly as the cell grows, while the edge hardly moves.
assert abs(lattice_mean - lower) < 0.03
assert abs(lattice_weight - (1 - w_N)) < 0.10

# Width of the resonant level and change of its dressing below the edge,
# from the light zone-centre valley alone; coupling to the L and X valleys
# would add to the change of dressing
rho0 = site_volume / (4*np.pi**2) / kinetic**1.5   # per site, spin, eV^1.5
half_width = np.pi * C**2 * rho0 * np.sqrt(E_N - E_M)
level_rise = np.pi * C**2 * rho0 * np.sqrt(fall)
integral = quad(lambda k: k**2 * (1/(kinetic*k**2)
                                  - 1/(kinetic*k**2 + fall)), 0, np.inf)[0]
direct_rise = C**2 * site_volume / (2*np.pi**2) * integral
assert abs(direct_rise / level_rise - 1) < 1e-5
dressed_edge = brentq(
    lambda E: E - E_M - C**2*x / (E - E_N - np.pi*C**2*rho0*np.sqrt(E_M-E)),
    E_M - 0.5, E_M - 1e-9)

# Other neglected effects, with rough material constants. The host edge slope
# with x is an assumed value whose sign is uncertain: interpolating the gap
# towards cubic GaN gives a positive slope, which would raise the edge.
# The hydrostatic shift is applied in full to the alloy gap; acting on the host
# edge alone, with E_N fixed, it would lower the gap by only about 0.013 eV.
stiffness_ratio, a_gap, b_shear = 0.45, -8.0, -1.7   # C12/C11, eV, eV
a_film = (1-x)*a_GaAs + x*a_GaN
strain = (a_GaAs - a_film) / a_film
hydrostatic = a_gap * 2 * strain * (1 - stiffness_ratio)
light_hole = b_shear * strain * (1 + 2*stiffness_ratio)
host_slope, thermal_slope, warming = -1.5, -0.45e-3, 50.0
composition_shift = edges(E_M + host_slope*x, E_N, C, x)[0] - lower
thermal_shift = edges(E_M + thermal_slope*warming, E_N, C, x)[0] - lower
wavelength = const.h * const.c / const.e * 1e9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Host edge E_M", E_M, "eV", 2)
show("Nitrogen level E_N", E_N, "eV", 2)
show("Coupling constant C", C, "eV", 1)
show("Nitrogen fraction x", x, "", 3)
show("Matrix element C sqrt(x)", C*np.sqrt(x), "eV", 3)
show("Mean of the two levels", (E_M+E_N)/2, "eV", 3)
show("Half separation", (E_N-E_M)/2, "eV", 3)
show("Square root term", (upper-lower)/2, "eV")
show("Lower edge E_minus", lower, "eV")
show("Upper edge E_plus", upper, "eV")
show("Fall of lower edge", fall, "eV")
show("Lowest level, explicit 41-state matrix", values[0], "eV")
print("Uncoupled nitrogen states in that matrix:", uncoupled)
show("Nitrogen share of lower state", w_N, "", 3)
show("Slope dE_minus/dx", slope_x, "eV", 2)
show("Second-order perturbative fall", perturbative, "eV", 3)
for fraction in (0.001, 0.005, 0.02):
    show(f"Fall at x = {fraction}", E_M-edges(E_M, E_N, C, fraction)[0], "eV")
show("Wavelength at host gap", wavelength/E_M, "nm", 0)
show("Wavelength at alloy gap", wavelength/lower, "nm", 0)
print("Lattice test: host sites", N, "nitrogen sites", M, "samples 10")
show("Rough electron mass used", mass, "electron masses", 3)
show("Lattice hopping", hopping, "eV", 2)
show("Lattice bare nitrogen level", bare_level, "eV", 3)
show("Lattice lowest level, mean", lattice_mean, "eV")
show("Lattice lowest level, standard deviation", lattice_spread, "eV")
show("Lattice zone-centre host weight, mean", lattice_weight, "", 3)
show("Two-level host weight", 1-w_N, "", 3)
show("Half width of isolated resonant level", half_width, "eV", 3)
show("Rise of dressed level seen at E_minus", level_rise, "eV", 3)
show("Edge shift, isolated-impurity self-energy", dressed_edge-lower, "eV")
show("Rough lattice constant GaAs", a_GaAs, "nm", 3)
show("Rough lattice constant cubic GaN", a_GaN, "nm", 3)
show("Rough stiffness ratio C12/C11", stiffness_ratio, "", 2)
show("Rough gap deformation potential", a_gap, "eV", 1)
show("Rough shear deformation potential", b_shear, "eV", 1)
show("Tensile strain of film on GaAs", 100*strain, "%", 3)
show("Gap shift, hydrostatic strain", hydrostatic, "eV", 3)
show("Gap shift, light-hole rise", light_hole, "eV", 3)
show("Rough host edge slope with x", host_slope, "eV", 1)
show("Edge shift from host composition slope", composition_shift, "eV", 3)
show("Rough host edge thermal slope", 1000*thermal_slope, "meV/K", 2)
show("Temperature rise considered", warming, "K", 0)
show("Edge shift from that temperature rise", thermal_shift, "eV", 3)
show("Edge shift for x larger by 0.001", edges(E_M, E_N, C, x+0.001)[0]-lower,
     "eV", 3)
print("OK")
```

Output:

```
Host edge E_M: 1.42 eV
Nitrogen level E_N: 1.65 eV
Coupling constant C: 2.7 eV
Nitrogen fraction x: 0.010
Matrix element C sqrt(x): 0.270 eV
Mean of the two levels: 1.535 eV
Half separation: 0.115 eV
Square root term: 0.2935 eV
Lower edge E_minus: 1.2415 eV
Upper edge E_plus: 1.8285 eV
Fall of lower edge: 0.1785 eV
Lowest level, explicit 41-state matrix: 1.2415 eV
Uncoupled nitrogen states in that matrix: 39
Nitrogen share of lower state: 0.304
Slope dE_minus/dx: -12.42 eV
Second-order perturbative fall: 0.317 eV
Fall at x = 0.001: 0.0282 eV
Fall at x = 0.005: 0.1079 eV
Fall at x = 0.02: 0.2838 eV
Wavelength at host gap: 873 nm
Wavelength at alloy gap: 999 nm
Lattice test: host sites 8000 nitrogen sites 80 samples 10
Rough electron mass used: 0.067 electron masses
Lattice hopping: 4.49 eV
Lattice bare nitrogen level: 2.042 eV
Lattice lowest level, mean: 1.2437 eV
Lattice lowest level, standard deviation: 0.0028 eV
Lattice zone-centre host weight, mean: 0.680
Two-level host weight: 0.696
Half width of isolated resonant level: 0.029 eV
Rise of dressed level seen at E_minus: 0.026 eV
Edge shift, isolated-impurity self-energy: 0.0074 eV
Rough lattice constant GaAs: 0.565 nm
Rough lattice constant cubic GaN: 0.450 nm
Rough stiffness ratio C12/C11: 0.45
Rough gap deformation potential: -8.0 eV
Rough shear deformation potential: -1.7 eV
Tensile strain of film on GaAs: 0.204 %
Gap shift, hydrostatic strain: -0.018 eV
Gap shift, light-hole rise: -0.007 eV
Rough host edge slope with x: -1.5 eV
Edge shift from host composition slope: -0.011 eV
Rough host edge thermal slope: -0.45 meV/K
Temperature rise considered: 50 K
Edge shift from that temperature rise: -0.016 eV
Edge shift for x larger by 0.001: -0.012 eV
OK
```
